# Unit-Slope Bond-Energy Correlations and Thermoneutral Ligand Exchange: test program

```python
"""
Result under test: if D(M-L) = D(H-L) + constant for every ligand L of a family,
then M-Li + H-Lj -> M-Lj + H-Li has zero electronic reaction energy.
In general, with D(M-L) = s*D(H-L) + c + r(L), the reaction energy is
    (s-1)*(x_i-x_j) + r_i-r_j,
where x = D(H-L), y = D(M-L), d = y-x, s = fitted slope, r = residual.
Real test molecules: M = Al or Na, L = F, Cl, Br; the hydride is an outsider.
Energies in eV, lengths in angstrom, unless a name says otherwise;
the box length in log_q_levels is in metres.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.stats import linregress
from pyscf import gto, dft, scf, cc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KB = const.k / const.e
TEMPERATURE = 1100.0
KT = KB * TEMPERATURE
HALIDES = ["F", "Cl", "Br"]
LIGANDS = HALIDES + ["H"]
METALS = ["Al", "Na"]


def run_pbe0(atoms, spin=0, guess=None):
    """Converged PBE0/def2-SVPD calculation; atoms = [(symbol, xyz), ...]."""
    mol = gto.M(atom=atoms, basis="def2-svpd", spin=spin, verbose=0)
    mf = dft.RKS(mol) if spin == 0 else dft.UKS(mol)
    mf.xc = "PBE0"
    mf.grids.level = 1
    mf.conv_tol = 1e-8
    mf.kernel(dm0=guess)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged, atoms
    return mf


def diatomic(a, b, r, x=0.0):
    return [(a, (x, 0.0, 0.0)), (b, (x, 0.0, r))]


# Starting distances only locate the three points of each potential curve.
start = {("H", "F"): 0.93, ("H", "Cl"): 1.29, ("H", "Br"): 1.43,
         ("H", "H"): 0.75, ("Al", "F"): 1.68, ("Al", "Cl"): 2.15,
         ("Al", "Br"): 2.32, ("Al", "H"): 1.67, ("Na", "F"): 1.95,
         ("Na", "Cl"): 2.39, ("Na", "Br"): 2.53, ("Na", "H"): 1.89}
energy, length, stiffness, density = {}, {}, {}, {}
for pair, r0 in start.items():
    radii = r0 * np.array([0.96, 1.0, 1.04])
    values, guess = [], None
    for r in radii:
        mf = run_pbe0(diatomic(*pair, r), guess=guess)
        guess = mf.make_rdm1()
        values.append(mf.e_tot * HARTREE)
    density[pair] = guess
    # Interpolate E(r) = a + b/r + c/r^2, which has a bond-like anharmonicity.
    matrix = np.column_stack([np.ones(3), 1 / radii, 1 / radii**2])
    a, b, c = np.linalg.solve(matrix, np.array(values) - values[1])
    r_min = -2 * c / b
    assert c > 0 and 0.94 * r0 < r_min < 1.06 * r0, (pair, r_min)
    energy[pair] = values[1] + a - b * b / (4 * c)
    length[pair] = r_min
    stiffness[pair] = 2 * c / r_min**4

# Analytic forces check the interpolated curvature of HCl.
hcl = ("H", "Cl")
shift = 0.03
slopes = []
for sign in (-1, 1):
    mf = run_pbe0(diatomic(*hcl, length[hcl] + sign * shift), guess=density[hcl])
    grad = mf.nuc_grad_method().kernel()
    slopes.append(grad[1, 2] * HARTREE / BOHR)
k_force = (slopes[1] - slopes[0]) / (2 * shift)
assert abs(k_force / stiffness[hcl] - 1) < 0.05

atom_energy = {s: run_pbe0([(s, (0, 0, 0))], spin=1).e_tot * HARTREE
               for s in ["H", "F", "Cl", "Br", "Al", "Na"]}
bond = {p: atom_energy[p[0]] + atom_energy[p[1]] - energy[p] for p in start}


def exchange(metal, old, new):
    """M-old + H-new -> M-new + H-old, directly from molecular energies."""
    return (energy[metal, new] + energy["H", old]
            - energy[metal, old] - energy["H", new])


# Whole-system calculations: both molecules present, 60 angstrom apart.
def distant_pair(p, q):
    atoms = diatomic(*p, length[p]) + diatomic(*q, length[q], x=60.0)
    return run_pbe0(atoms, guess=block_diag(density[p], density[q])).e_tot * HARTREE


whole = (distant_pair(("Al", "F"), ("H", "Cl"))
         - distant_pair(("Al", "Cl"), ("H", "F")))
from_bonds = (bond["Al", "Cl"] - bond["H", "Cl"]
              - bond["Al", "F"] + bond["H", "F"])
# Tolerance covers curve interpolation and the coarse integration grid.
assert abs(whole - from_bonds) < 5e-3, (whole, from_bonds)

x = np.array([bond["H", l] for l in HALIDES])
n = len(x)
pairs = list(combinations(range(n), 2))
fits = {}
for metal in METALS:
    y = np.array([bond[metal, l] for l in HALIDES])
    line = linregress(x, y)
    residual = y - line.slope * x - line.intercept
    direct = np.array([exchange(metal, HALIDES[i], HALIDES[j]) for i, j in pairs])
    split = np.array([(line.slope - 1) * (x[i] - x[j]) + residual[i] - residual[j]
                      for i, j in pairs])
    assert np.allclose(direct, split, atol=1e-7)
    rms = np.sqrt(np.mean(direct**2))
    law = np.sqrt(2 * n / (n - 1) * ((line.slope - 1)**2 * x.var() + residual.var()))
    assert abs(rms - law) < 1e-7
    fits[metal] = (line.slope, line.intercept, residual.std(), rms, line.rvalue**2)

# Converse: solve for metal-compound energies that make all exchanges neutral.
rows, rhs = [[0.0, 1.0, 0.0]], [energy["Al", "Cl"]]
for i, j in pairs:
    row = [0.0] * n
    row[i], row[j] = -1.0, 1.0
    rows.append(row)
    rhs.append(energy["H", HALIDES[j]] - energy["H", HALIDES[i]])
neutral = np.linalg.lstsq(np.array(rows), np.array(rhs), rcond=None)[0]
neutral_bond = np.array([atom_energy["Al"] + atom_energy[l] - e
                         for l, e in zip(HALIDES, neutral)])
neutral_fit = linregress(x, neutral_bond)
assert abs(neutral_fit.slope - 1) < 1e-7
assert np.ptp(neutral_bond - x) < 1e-7

# A unit fitted slope with scatter is not thermoneutral.
scatter = np.cross(np.ones(n), x)
scatter *= 0.10 / scatter.std()
scattered_y = x + 0.5 + scatter
scatter_fit = linregress(x, scattered_y)
scatter_exchange = [scattered_y[i] + x[j] - scattered_y[j] - x[i] for i, j in pairs]
scatter_max = max(abs(e) for e in scatter_exchange)
assert abs(scatter_fit.slope - 1) < 1e-10 and scatter_max > 0.10


# Enumerate two F, two Cl and two Br shared by three M and three H atoms.
def arrangement_spread(slope):
    pool = np.repeat(x, 2)
    totals = []
    for chosen in combinations(range(6), 3):
        total = 0.0
        for site in range(6):
            total -= slope * pool[site] + 0.5 if site in chosen else pool[site]
        totals.append(total)
    return np.ptp(totals)


assert arrangement_spread(1.0) < 1e-10
spreads = {}
for metal in METALS:
    s = fits[metal][0]
    spreads[metal] = arrangement_spread(s)
    assert abs(spreads[metal] - 2 * abs(s - 1) * np.ptp(x)) < 1e-9

# Harmonic vibration, rigid rotation and free translation.
mass = {s: gto.M(atom=[(s, (0, 0, 0))], basis="sto-3g", spin=1,
                 verbose=0).atom_mass_list(isotope_avg=True)[0]
        for s in atom_energy}


def reduced_mass(p):
    return mass[p[0]] * mass[p[1]] / (mass[p[0]] + mass[p[1]])


quantum = {p: const.hbar / const.e * np.sqrt(
    stiffness[p] * const.e * 1e20 / (reduced_mass(p) * const.atomic_mass))
    for p in start}


def log_q_closed(p):
    """Common factors that cancel in exchange are omitted."""
    w = quantum[p] / KT
    return (1.5 * np.log(mass[p[0]] + mass[p[1]])
            + np.log(reduced_mass(p) * length[p]**2)
            - w / 2 - np.log1p(-np.exp(-w)))


def log_q_levels(p):
    """Explicit sums over box, rotor and oscillator levels."""
    total_mass = (mass[p[0]] + mass[p[1]]) * const.atomic_mass
    box = 1e-8
    levels = np.arange(1, 40001)
    box_energy = const.h**2 * levels**2 / (8 * total_mass * box**2) / const.e
    inertia = reduced_mass(p) * const.atomic_mass * (length[p] * 1e-10)**2
    rot_constant = const.hbar**2 / (2 * inertia) / const.e
    j = np.arange(2000)
    v = np.arange(1000)
    return (3 * np.log(np.exp(-box_energy / KT).sum())
            + np.log(((2 * j + 1) * np.exp(-rot_constant * j * (j + 1) / KT)).sum())
            + np.log(np.exp(-quantum[p] * (v + 0.5) / KT).sum()))


def log_ratio(function, metal, new):
    return (function((metal, new)) + function(("H", "Cl"))
            - function((metal, "Cl")) - function(("H", new)))


thermal = {}
for metal in METALS:
    for new in ["F", "Br"]:
        closed = log_ratio(log_q_closed, metal, new)
        assert abs(closed - log_ratio(log_q_levels, metal, new)) < 0.02
        delta_e = exchange(metal, "Cl", new)
        zero_point = 0.5 * (quantum[metal, new] + quantum["H", "Cl"]
                            - quantum[metal, "Cl"] - quantum["H", new])
        delta_g = delta_e - KT * closed
        thermal[metal, new] = (zero_point, delta_g, np.exp(-delta_g / KT))

# Rough atomic fine-structure splittings; the ground level lies 1/3 below centroid.
splitting = np.array([0.05, 0.11, 0.46])
x_so = x - splitting / 3
slope_so = {}
for metal in METALS:
    y = np.array([bond[metal, l] for l in HALIDES])
    slope_so[metal] = linregress(x_so, y - splitting / 3).slope
    offset = y - x
    predicted = 1 + np.mean((x_so - x_so.mean()) * (offset - offset.mean())) / x_so.var()
    assert abs(slope_so[metal] - predicted) < 1e-9


# Wavefunction reference for one exchange, at the PBE0 bond lengths.
def coupled_cluster(p, core):
    mol = gto.M(atom=diatomic(*p, length[p]), basis="def2-tzvp", verbose=0)
    mf = scf.RHF(mol).run()
    solver = cc.CCSD(mf, frozen=core)
    solver.kernel()
    assert mf.converged and solver.converged
    return (solver.e_tot + solver.ccsd_t()) * HARTREE


reference = (coupled_cluster(("Al", "F"), 6) + coupled_cluster(("H", "Cl"), 5)
             - coupled_cluster(("Al", "Cl"), 10) - coupled_cluster(("H", "F"), 1))

print("PBE0/def2-SVPD: bond length, vibrational quantum, bond energy D")
for p in start:
    print(f"{p[0]}-{p[1]}: r = {length[p]:.3f} angstrom, "
          f"quantum = {quantum[p]:.4f} eV, D = {bond[p]:.3f} eV")
print("Offsets d = D(M-L) - D(H-L)")
for metal in METALS:
    print(metal, ", ".join(f"{l}: {bond[metal, l] - bond['H', l]:.3f} eV"
                           for l in LIGANDS))
print("Halide fits: D(M-L) = slope*D(H-L) + intercept")
for metal in METALS:
    s, intercept, res, rms, r2 = fits[metal]
    print(f"{metal}: slope = {s:.3f}, intercept = {intercept:.3f} eV, R2 = {r2:.4f}")
    print(f"{metal}: rms residual = {res:.3f} eV, rms exchange = {rms:.3f} eV")
print(f"Standard deviation of D(H-L), halides: {x.std():.3f} eV")
print("Exchange M-Cl + H-Y -> M-Y + H-Cl, electronic energy")
for metal in METALS:
    for new in ["F", "Br", "H"]:
        value = exchange(metal, "Cl", new)
        kj = value * const.e * const.N_A / 1000
        print(f"{metal}, Y = {new}: {value:.3f} eV = {kj:.1f} kJ/mol")
print(f"Temperature = {TEMPERATURE:.0f} K, kT = {KT:.4f} eV")
for (metal, new), (zpe, dg, k_eq) in thermal.items():
    print(f"{metal}, Y = {new}: ZPE change = {zpe:.4f} eV, "
          f"Delta G = {dg:.3f} eV, K = {k_eq:.3g}")
print(f"Whole-system AlCl + HF -> AlF + HCl: {whole:.3f} eV")
print(f"Same, CCSD(T)/def2-TZVP: {reference:.3f} eV")
print(f"PBE0 minus CCSD(T) for this exchange, method and basis both differ: {from_bonds - reference:.3f} eV")
print("Rough halogen splittings (F, Cl, Br):",
      ", ".join(f"{v:.2f}" for v in splitting), "eV")
for metal in METALS:
    print(f"{metal}: slope with spin-orbit = {slope_so[metal]:.3f}; "
          f"six-ligand energy spread = {spreads[metal]:.3f} eV")
print(f"Constructed family: slope = {scatter_fit.slope:.3f}, "
      f"R2 = {scatter_fit.rvalue**2:.4f}")
print(f"Constructed family: rms residual = {scatter.std():.3f} eV, "
      f"largest exchange = {scatter_max:.3f} eV")
print(f"HCl stiffness: curve {stiffness[hcl]:.2f}, forces {k_force:.2f} eV/angstrom^2")
print("ALL CHECKS PASSED")
```

Output:

```
PBE0/def2-SVPD: bond length, vibrational quantum, bond energy D
H-F: r = 0.920 angstrom, quantum = 0.5117 eV, D = 5.956 eV
H-Cl: r = 1.289 angstrom, quantum = 0.3710 eV, D = 4.527 eV
H-Br: r = 1.424 angstrom, quantum = 0.3317 eV, D = 3.990 eV
H-H: r = 0.760 angstrom, quantum = 0.5383 eV, D = 4.441 eV
Al-F: r = 1.700 angstrom, quantum = 0.0964 eV, D = 6.744 eV
Al-Cl: r = 2.175 angstrom, quantum = 0.0584 eV, D = 5.167 eV
Al-Br: r = 2.332 angstrom, quantum = 0.0457 eV, D = 4.624 eV
Al-H: r = 1.668 angstrom, quantum = 0.2051 eV, D = 2.999 eV
Na-F: r = 1.939 angstrom, quantum = 0.0642 eV, D = 4.769 eV
Na-Cl: r = 2.382 angstrom, quantum = 0.0446 eV, D = 4.176 eV
Na-Br: r = 2.530 angstrom, quantum = 0.0353 eV, D = 3.780 eV
Na-H: r = 1.888 angstrom, quantum = 0.1450 eV, D = 1.765 eV
Offsets d = D(M-L) - D(H-L)
Al F: 0.788 eV, Cl: 0.640 eV, Br: 0.634 eV, H: -1.442 eV
Na F: -1.188 eV, Cl: -0.351 eV, Br: -0.209 eV, H: -2.676 eV
Halide fits: D(M-L) = slope*D(H-L) + intercept
Al: slope = 1.084, intercept = 0.284 eV, R2 = 0.9997
Al: rms residual = 0.017 eV, rms exchange = 0.124 eV
Na: slope = 0.485, intercept = 1.904 eV, R2 = 0.9802
Na: rms residual = 0.057 eV, rms exchange = 0.748 eV
Standard deviation of D(H-L), halides: 0.830 eV
Exchange M-Cl + H-Y -> M-Y + H-Cl, electronic energy
Al, Y = F: -0.148 eV = -14.3 kJ/mol
Al, Y = Br: 0.006 eV = 0.6 kJ/mol
Al, Y = H: 2.081 eV = 200.8 kJ/mol
Na, Y = F: 0.836 eV = 80.7 kJ/mol
Na, Y = Br: -0.142 eV = -13.7 kJ/mol
Na, Y = H: 2.324 eV = 224.2 kJ/mol
Temperature = 1100 K, kT = 0.0948 eV
Al, Y = F: ZPE change = -0.0513 eV, Delta G = -0.201 eV, K = 8.34
Al, Y = Br: ZPE change = 0.0134 eV, Delta G = 0.021 eV, K = 0.804
Na, Y = F: ZPE change = -0.0605 eV, Delta G = 0.762 eV, K = 0.000322
Na, Y = Br: ZPE change = 0.0151 eV, Delta G = -0.125 eV, K = 3.75
Whole-system AlCl + HF -> AlF + HCl: -0.148 eV
Same, CCSD(T)/def2-TZVP: -0.313 eV
PBE0 minus CCSD(T) for this exchange, method and basis both differ: 0.165 eV
Rough halogen splittings (F, Cl, Br): 0.05, 0.11, 0.46 eV
Al: slope with spin-orbit = 1.078; six-ligand energy spread = 0.329 eV
Na: slope with spin-orbit = 0.516; six-ligand energy spread = 2.028 eV
Constructed family: slope = 1.000, R2 = 0.9857
Constructed family: rms residual = 0.100 eV, largest exchange = 0.236 eV
HCl stiffness: curve 32.28, forces 32.40 eV/angstrom^2
ALL CHECKS PASSED
```
